# Spin-fluctuation temperatures of a model (Fe,Co)Si ferromagnet

## Problem

I take a model ferromagnet of the (Fe,Co)Si kind and give it made-up readings. Moments are counted per magnetic atom (Fe or Co), in units of $\mu_B$.

- Curie temperature: $T_c=$ 50 K.
- Spontaneous moment at $T\to0$: $p_s=$ 0.19.
- Slope of $B/p$ against $p^2$ at $T\to0$: $a=$ 2500 T, where $B$ is the field and $p$ the moment in that field.

I want (a) the quartic coefficient $F_1$ and the spin-fluctuation temperatures $T_0$ and $T_A$, and (b) the effective moment $p_{\rm eff}$ from the susceptibility above $T_c$.

## Conventions and premises

I write $\sigma=p/2$ and $h=2\mu_BB$, so the field energy per atom is $-h\sigma$. The wave vector is $x=q/q_B$, with $0\le x\le1$ in a spherical zone that holds one mode per magnetic atom. For each spin component I assume

$$\chi_x=\frac{1}{2k_BT_A(y+x^2)},\qquad \hbar\Gamma_x=2\pi k_BT_0\,x(y+x^2),\qquad \mathrm{Im}\,\chi=\chi_x\frac{\omega\Gamma_x}{\omega^2+\Gamma_x^2}.$$

Here $y$ is the reduced inverse susceptibility. Transverse to the moment, $y=h/(2k_BT_A\sigma)$. Along it, $y_z=(\partial h/\partial\sigma)/(2k_BT_A)=y+\sigma\,\partial y/\partial\sigma$.

The central premise is Takahashi's: $\sigma^2$ plus the zero-point and thermal fluctuation amplitudes keeps the same sum at every temperature and field. $T_0$ and $T_A$ are constants.

## Solution

### 1. The two amplitudes

The fluctuation-dissipation theorem gives, per component,

$$\langle S_i^2\rangle=3\int_0^1x^2dx\int_0^\infty\frac{\hbar\,d\omega}{\pi}\coth\!\frac{\hbar\omega}{2k_BT}\,\mathrm{Im}\,\chi ,$$

with a frequency cutoff on the zero-point part. Since $\hbar\chi_x\Gamma_x/\pi=(T_0/T_A)x$, I get

$$\langle S_i^2\rangle=\frac{3T_0}{T_A}\,[Z(y)+A(y,t)],\qquad t=T/T_0 .$$

I split $\coth$ into $1$ plus twice the Bose function. The Bose part is Binet's integral:

$$A(y,t)=\int_0^1x^3\Big[\ln u-\frac1{2u}-\psi(u)\Big]dx,\qquad u=\frac{x(y+x^2)}{t}.$$

For the zero-point part I let the cutoff go to infinity in the difference, where it drops out:

$$Z(y)-Z(0)=-\int_0^1x^3\ln\!\Big(1+\frac{y}{x^2}\Big)dx=-\frac14\Big[\ln(1+y)+y-y^2\ln\frac{1+y}{y}\Big].$$

To first order in $y$ this is $Z(y)=Z(0)-y/2$, which I use from here on.

### 2. Conservation above $T_c$

At $T_c$ and zero field, $\sigma=0$ and $y=0$ for all three components. Above $T_c$ in zero field they share one $y$. With $t_c=T_c/T_0$, equating the sums leaves

$$A(y,t)-\frac y2=A(0,t_c).$$

At $y=0$ I substitute $u=x^3/t_c$. For small $t_c$ the upper limit $1/t_c$ may be sent to infinity, which gives

$$A(0,t_c)=\frac C3\,t_c^{4/3},\qquad C=\frac{\Gamma(4/3)\,\zeta(4/3)}{\sqrt3\,(2\pi)^{1/3}}=\text{1.006}.$$

### 3. Conservation at $T=0$

Now the thermal part is gone, but a moment is present. Two transverse components carry $y$ and one longitudinal component carries $y_z$:

$$\sigma^2-\frac{3T_0}{2T_A}(2y+y_z)=\frac{9T_0}{T_A}A(0,t_c).$$

I insert $y_z=y+\sigma\,\partial y/\partial\sigma$ and rearrange:

$$3y+\sigma\frac{\partial y}{\partial\sigma}=\frac{2T_A}{3T_0}\sigma^2-6A(0,t_c).$$

The homogeneous solution goes as $\sigma^{-3}$. I discard it, because I require a Landau expansion of the energy in even powers of $\sigma$. Then

$$y=\frac{2T_A}{15T_0}\sigma^2-2A(0,t_c).$$

Zero field means $y=0$ at $\sigma_s=p_s/2$, so

$$\frac{p_s^2}{4}=\frac{15T_0}{T_A}A(0,t_c)=5C\,\frac{T_0}{T_A}\Big(\frac{T_c}{T_0}\Big)^{4/3}.$$

The equation of state follows from $h=2k_BT_A\,y\,\sigma$:

$$h=F_1(\sigma^2-\sigma_s^2)\sigma,\qquad F_1=\frac{4k_BT_A^2}{15T_0}.$$

Integrating $h$ over $\sigma$ gives the quartic energy term $F_1\sigma^4/4$ per atom.

### 4. Numbers for part (a)

Back in terms of $p$ and $B$, the equation of state reads

$$\frac Bp=\frac{F_1}{16\mu_B}(p^2-p_s^2),$$

so $F_1=16\mu_Ba=$ 2.32 eV per atom, or $F_1/k_B=$ 2.69 × 10⁴ K.

I eliminate $T_A=\sqrt{15F_1T_0/(4k_B)}$ from the moment formula:

$$T_0=T_c\left[\frac{20C}{p_s^2}\sqrt{\frac{4k_BT_c}{15F_1}}\right]^{6/5}.$$

With $k_BT_c=$ 4.31 meV, the square root is 0.0223 and the bracket is 12.4; both are pure numbers. Hence

- $T_0=$ 1030 K,
- $T_A=$ 1.02 × 10⁴ K,
- $t_c=T_c/T_0=$ 0.0487.

I check the two expansions at these values. Keeping the upper limit $1/t_c$ lowers $A(0,t_c)$ by 1.7 percent. The largest $y$ in the zero-field state at $T=0$ is the longitudinal one, $y_z=4A(0,t_c)=$ 0.0238. There the closed form of $Z(0)-Z(y)$ is 5.1 percent below $y/2$.

### 5. Effective moment, part (b)

I define $p_{\rm eff}$ by a Curie-Weiss line through $T_c$:

$$\frac{p\mu_B}{B}=\frac{\mu_B^2p_{\rm eff}^2}{3k_B(T-T_c)}\quad\Longrightarrow\quad \frac\sigma h=\frac{p_{\rm eff}^2}{12k_B(T-T_c)}.$$

Since $y=h/(2k_BT_A\sigma)$, this means $y=6(T-T_c)/(T_Ap_{\rm eff}^2)$. Let $s=y/(t-t_c)$ be the slope of the chord from $T_c$ to a chosen temperature $T$. Then $p_{\rm eff}^2=6T_0/(T_As)$. Dividing by $p_s^2$ from step 3,

$$\frac{p_{\rm eff}}{p_s}=K\Big(\frac{T_c}{T_0}\Big)^{-2/3},\qquad K=\sqrt{\frac{3}{10\,C\,s}}.$$

The slope comes from solving $A(y,t)-y/2=A(0,t_c)$ numerically. I keep the finite upper limit in both $A$'s, so that $y$ vanishes at $T_c$.

| Chord from $T_c$ to | $y$ at upper end | $s$ | $K$ | $p_{\rm eff}/p_s$ | $p_{\rm eff}$ |
|---|---|---|---|---|---|
| $2T_c$ | 0.00697 | 0.143 | 1.44 | 10.8 | 2.06 |
| $3T_c$ | 0.0157 | 0.162 | 1.36 | 10.2 | 1.94 |

The curve $y(t)$ is not straight, so $K$ depends on the chord. Both values lie within 5 percent of 1.4, so for these readings, with $T_c/T_0=$ 0.0487,

$$\frac{p_{\rm eff}}{p_s}\approx\text{1.4}\,\Big(\frac{T_c}{T_0}\Big)^{-2/3}.$$

**Result.** The readings give $F_1=$ 2.32 eV per atom, $T_0=$ 1030 K and $T_A=$ 1.02 × 10⁴ K. The chord to $3T_c$ gives $p_{\rm eff}=$ 1.94, which is 10.2 times the spontaneous moment.